# Orbital correction to the heavy-hole g factor in hard-wall wells

A magnetic field normal to a germanium quantum well splits the lowest heavy-hole subband into two spin ladders of Landau levels. The Zeeman terms of the bulk valence band predict a g factor near 21 for this splitting. Confinement lowers it by several units, even though the pure heavy-hole and light-hole states are uncoupled at zero in-plane momentum. The reduction arises because a field leaves no state with both in-plane kinetic momenta equal to zero: they do not commute. This appendix derives the correction, gives it in closed form for a hard-wall well, and sizes what the model omits.

## Hamiltonian and sign convention

The well occupies \(0<z<L\), with \(z\) along [001] and \(\mathbf B=B\hat z\), \(B>0\). Hole energy is counted upward, so \(H=-H_{\rm valence}\). The angular momentum \(\mathbf J\) and the wave vector belong to the valence-electron state:

\[
\mathbf k=-i\nabla+\frac{e\mathbf A}{\hbar},\qquad [k_x,k_y]=-\frac{ieB}{\hbar},\qquad e>0 .
\]

With \(\{a,b\}=(ab+ba)/2\), the four-band Hamiltonian inside the well is

\[
\begin{aligned}
H={}&\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_i k_i^2J_i^2
-4\gamma_3\sum_{i<j}\{k_i,k_j\}\{J_i,J_j\}\Big]\\
&+2\kappa\mu_BBJ_z+2q\mu_BBJ_z^3+\tfrac{\Delta}{2}\big(\tfrac94-J_z^2\big).
\end{aligned}
\]

The last term raises the light-hole edge by the strain splitting \(\Delta\) and leaves the heavy-hole edge at zero.

The sign of \(\kappa\) relative to the commutator decides whether the correction adds or subtracts, so it must be traced. Let p-like valence states \(i=x,y,z\) couple to an s-like band a gap \(E_g\) above, with matrix elements proportional to \(Pk_i\). Second-order elimination gives \(-H_{\rm valence}=(P^2/E_g)k_ik_j\), in that operator order. The antisymmetric part has the \(xy\) element

\[
\frac{P^2}{2E_g}[k_x,k_y]=-i\,\frac{eB}{2\hbar}\frac{P^2}{E_g}.
\]

Since \((L_z)_{xy}=-i\), this part is \((eB/2\hbar)(P^2/E_g)L_z\). Within \(J=3/2\), \(\mathbf L\) acts as \(\tfrac23\mathbf J\), because \(\mathbf L\cdot\mathbf J=\tfrac12(\tfrac{15}{4}+2-\tfrac34)=\tfrac52\) and \(J^2=\tfrac{15}{4}\). The result is a positive multiple of \(BJ_z\), so this coupling contributes positively to \(\kappa\) with the commutator above. As a test, the operator \(6k_ik_j\), in units of \(\hbar^2/2m_0\), was projected on \(J=3/2\). It reproduced the Hamiltonian with \(\gamma_1=2\), \(\gamma_2=\gamma_3=\kappa=1\); the opposite Zeeman sign failed.

## Subbands and their coupling

At \(k_x=k_y=0\) and \(B=0\), \(H\) is diagonal in \(J_z\). Inserting \(J_z^2=9/4\) or \(1/4\) gives the coefficients of \(k_z^2\):

\[
G_h=\gamma_1-2\gamma_2,\qquad G_l=\gamma_1+2\gamma_2 .
\]

Hard walls require the wave functions to vanish at 0 and \(L\). Both kinds of hole therefore have envelopes \(\sqrt{2/L}\sin(n\pi z/L)\), with energies

\[
E_{hn}=G_hn^2E_0,\quad E_{ln}=G_ln^2E_0+\Delta,\quad E_0=\frac{\pi^2\hbar^2}{2m_0L^2}.
\]

For a heavy hole \(\langle J_x^2\rangle=\langle J_y^2\rangle=3/4\), so its direct in-plane energy is \((\hbar^2/2m_0)(\gamma_1+\gamma_2)k_\parallel^2\), with \(k_\parallel^2=k_x^2+k_y^2\).

Define \(k_\pm=k_x\pm ik_y\). The required spin elements are

\[
\langle\tfrac32|\{J_x,J_z\}|\tfrac12\rangle=\tfrac{\sqrt3}{2},\qquad
\langle\tfrac32|\{J_y,J_z\}|\tfrac12\rangle=-i\tfrac{\sqrt3}{2}.
\]

For the negative states the average of the two \(J_z\) values changes sign, and lowering replaces raising. Multiplication by \(-4\gamma_3\) gives

\[
\begin{aligned}
\langle\tfrac32|H|\tfrac12\rangle&=-2\sqrt3\,\gamma_3\frac{\hbar^2}{2m_0}k_zk_-,\\
\langle-\tfrac32|H|-\tfrac12\rangle&=+2\sqrt3\,\gamma_3\frac{\hbar^2}{2m_0}k_zk_+ .
\end{aligned}
\]

Here \(k_z\) commutes with \(k_x\) and \(k_y\), because \(\mathbf A\) can be chosen in the plane and independent of \(z\). The overall signs disappear in second order, but the distinction between \(k_-\) and \(k_+\) remains.

## Elimination with operator order retained

Let \(S_n\) be the coupling from light subband \(l_n\), \(J_z=+1/2\), into \(h_1\), \(J_z=+3/2\). Solving the light-hole equation for its amplitude and substituting it into the heavy-hole equation gives the term \(S_n(E-H_{ln})^{-1}S_n^\dagger\). The product \(S_nS_n^\dagger\) is already first order in \(B\) for a fixed Landau index. To that order the denominator may be replaced by \(E_{h1}-E_{ln}\), so

\[
\delta H_{+}=-12\gamma_3^2\left(\frac{\hbar^2}{2m_0}\right)^2
\sum_n\frac{|\langle l_n|k_z|h_1\rangle|^2}{E_{ln}-E_{h1}}\,k_-k_+ .
\]

The \(-3/2\) state has \(k_+k_-\) in place of \(k_-k_+\). Direct multiplication gives

\[
\begin{aligned}
k_-k_+&=k_\parallel^2+i[k_x,k_y]=k_\parallel^2+\frac{eB}{\hbar},\\
k_+k_-&=k_\parallel^2-i[k_x,k_y]=k_\parallel^2-\frac{eB}{\hbar}.
\end{aligned}
\]

Define the dimensionless number

\[
\boxed{\gamma_h=\frac{6\gamma_3^2\hbar^2}{m_0}
\sum_n\frac{|\langle l_n|k_z|h_1\rangle|^2}{E_{ln}-E_{h1}}}
\]

where \(6\hbar^2/m_0=12(\hbar^2/2m_0)\). Then

\[
\delta H_\pm=-\frac{\hbar^2}{2m_0}\gamma_h k_\parallel^2\mp\gamma_h\mu_BB,
\]

because \((\hbar^2/2m_0)(eB/\hbar)=\mu_BB\). The first part changes the in-plane mass. The second is a magnetic moment, opposite for the two spin states. Both come from the same virtual transition, and commuting momenta would leave only the first.

The bulk Zeeman terms contribute \(\pm(3\kappa+27q/4)\mu_BB\) for \(J_z=\pm3/2\). Defining \(g\) by \(E_{+3/2}-E_{-3/2}=g\mu_BB\) at equal Landau index gives

\[
\boxed{g=6\kappa+\frac{27}{2}q-2\gamma_h,\qquad
\frac{m_0}{m_\parallel}=\gamma_1+\gamma_2-\gamma_h.}
\]

These are band-edge results, valid for \(B\to0\) at fixed Landau index. The corresponding levels are

\[
E_{N,\pm}=E_{h1}+2\frac{m_0}{m_\parallel}\mu_BB\left(N+\tfrac12\right)\pm\tfrac12g\mu_BB .
\]

The remaining heavy-light couplings are quadratic in the in-plane momenta. Their second-order energies scale as \(B^2\) at fixed \(N\), so they do not alter this limit. They matter at finite density, as shown below.

## The hard-wall sum

With \(u=\pi z/L\), the matrix element is

\[
\langle l_n|k_z|h_1\rangle=-\frac{2i}{L}\int_0^\pi\sin(nu)\cos u\,du .
\]

Writing the integrand as \(\tfrac12[\sin(n+1)u+\sin(n-1)u]\) gives zero for odd \(n\). For even \(n\) the integral is \(1/(n+1)+1/(n-1)\), hence

\[
\langle l_n|k_z|h_1\rangle=-\frac{4in}{L(n^2-1)},\qquad n=2,4,\ldots
\]

Let \(\delta=\Delta/E_0\). Since \(\hbar^2/(2m_0L^2E_0)=1/\pi^2\), the sum becomes

\[
\gamma_h=\frac{192\gamma_3^2}{\pi^2}\sum_{n\ \rm even}
\frac{n^2}{(n^2-1)^2(G_ln^2-G_h+\delta)} .
\]

Its terms fall as \(n^{-4}\). To close it, set \(c=\nu^2=(G_h-\delta)/G_l\) and use

\[
\frac{n^2}{(n^2-1)^2(n^2-c)}=
\frac{c}{(1-c)^2}\left[\frac1{n^2-c}-\frac1{n^2-1}\right]
+\frac1{(1-c)(n^2-1)^2}.
\]

The cotangent series, restricted to even integers, is

\[
T(c)=\sum_{n\ \rm even}\frac1{n^2-c}
=\frac1{2c}-\frac{\pi}{4\nu}\cot\frac{\pi\nu}{2}.
\]

At \(c=1\), \(T=1/2\). Differentiating with \(d/dc=(2\nu)^{-1}d/d\nu\) gives

\[
T'(1)=\sum_{n\ \rm even}\frac1{(n^2-1)^2}=\frac{\pi^2}{16}-\frac12 .
\]

The complete sum is therefore

\[
\begin{aligned}
S&=\frac{c[T(c)-\frac12]}{(1-c)^2}+\frac{\pi^2/16-1/2}{1-c}\\
&=\frac{\pi^2}{16(1-c)}-\frac{\pi\nu\cot(\pi\nu/2)}{4(1-c)^2}.
\end{aligned}
\]

The terms \(\pm1/[2(1-c)]\) have cancelled. Multiplication by \(192\gamma_3^2/(\pi^2G_l)\) yields

\[
\boxed{\gamma_h=\frac{12\gamma_3^2}{G_l}\left[\frac1{1-c}
-\frac{4\nu\cot(\pi\nu/2)}{\pi(1-c)^2}\right].}
\]

For \(c<0\), replace \(\nu\cot(\pi\nu/2)\) by \(|\nu|\coth(\pi|\nu|/2)\); at \(c=0\) use its limit \(2/\pi\). The formula is intended for \(4\gamma_2+\delta>0\), where \(l_1\) lies above \(h_1\). At their crossing, \(c=1\), the expression has a finite limit, but the two subbands are then degenerate, so the quadratic coupling between them can no longer be eliminated by perturbation theory.

### Unstrained and strain-dominated limits

Without strain, \(1-c=4\gamma_2/G_l\), and

\[
\gamma_h=\frac{3\gamma_3^2}{\gamma_2}\left[1-
\frac{\sqrt{G_hG_l}}{\pi\gamma_2}
\cot\left(\frac\pi2\sqrt{\frac{G_h}{G_l}}\right)\right].
\]

The width has cancelled: squared matrix elements and energy denominators both scale as \(L^{-2}\). In the four-band model a narrower unstrained hard-wall well thus has the same band-edge \(g\); the split-off band adds a weak dependence on width.

When \(\Delta\) dominates all the denominators that matter, completeness gives \(\sum_n|\langle l_n|k_z|h_1\rangle|^2=\pi^2/L^2\), and

\[
\gamma_h\simeq12\gamma_3^2\frac{E_0}{\Delta}.
\]

The closed form shows that the leading relative correction is \(-(4/\pi)\sqrt{G_l/\delta}\), so this limit is approached slowly. At fixed strain, widening the well eventually removes the orbital correction.

## A strained germanium well

Take \(L=16\) nm and model parameters chosen to resemble Ge: \(\gamma_1=13.4\), \(\gamma_2=4.2\), \(\gamma_3=5.7\), \(\kappa=3.4\), \(q=0.07\). Then \(G_h=5.0\), \(G_l=21.8\) and \(E_0=1.469\) meV.

For in-plane compression of magnitude \(|\epsilon|\) and a stress-free normal direction, \(\epsilon_{zz}=2(c_{12}/c_{11})|\epsilon|\). With shear deformation potential \(b_v\), the splitting is \(2|b_v||\epsilon|(1+2c_{12}/c_{11})\). Rough values \(|b_v|=2.2\) eV, \(|\epsilon|=0.006\) and \(c_{12}/c_{11}=0.37\) give

\[
\Delta=2(2.2\ {\rm eV})(0.006)(1.74)=45.9\ {\rm meV},\qquad \delta=31.27 .
\]

The bulk terms give \(6(3.4)+13.5(0.07)=21.345\). With strain, \(c=-1.205\) and \(|\nu|=1.098\), so

\[
\gamma_h=\frac{12(5.7)^2}{21.8}
\left[\frac1{2.205}-\frac{4(1.098)\coth(1.724)}{\pi(2.205)^2}\right]=2.632 .
\]

Hence \(g=21.345-2(2.632)=16.08\) and \(m_\parallel=m_0/(17.6-2.632)=0.0668m_0\). Without strain, \(\gamma_h=3.586\), \(g=14.17\) and \(m_\parallel=0.0714m_0\). The \(n=2\) term supplies 94.1% of the strained sum and 95.3% of the unstrained one.

The full Hamiltonian, including cubic anisotropy, was diagonalized at 0.001 T with eight Landau states and twenty sine functions. It gave \(g=16.082\) with strain and 14.173 without, against 16.081 and 14.173 from the formula. Two controls used the strained well. Setting \(\gamma_3=0\) restored \(g=21.345\). Reversing the commutator while holding \(\kappa\) and \(q\) fixed gave 26.608, which is the bulk value plus \(2\gamma_h\). These controls identify both the coupling and the origin of its sign.

At fixed strain, changing the hard-wall width from 8 to 24 nm raises \(g\) from 14.77 to 17.38; with the finite barriers introduced below, the rise is from about 10.5 to 16.7. The energy denominators then contain a growing share of strain splitting relative to confinement. The strain-dominated estimate is still poor at 24 nm: its leading relative correction has magnitude about 0.7.

## Effects outside the band-edge hard-wall model

### Finite barriers

The hard-wall \(l_2\) level lies at 174 meV, above a rough SiGe barrier edge of 130 meV. In a finite well with this barrier edge for both kinds of hole, and with unchanged band parameters, the second light-hole state is still bound, but near 105 meV. The hard-wall energy is therefore much too high. For a general profile with uniform \(\gamma_3\), replace the sum by

\[
\gamma_h=12\gamma_3^2\frac{\hbar^2}{2m_0}
\int\psi_{h1}'(z)\,u(z)\,dz,\qquad
(H_l-E_{h1})u=\psi_{h1}' ,
\]

where \(H_l\) is the light-hole Hamiltonian at \(k_\parallel=0\). This needs no list of light-hole states and includes those above the barrier. For hard walls, a grid solution reproduces the closed-form values 3.586 and 2.632.

With both hole edges at 130 meV in an unstrained barrier, and with well band parameters used throughout, \(\gamma_h\) rises to 3.434. The g factor falls by 1.60, to about 14.5. This is a 30% increase of \(\gamma_h\) relative to the strained hard-wall result, although the heavy-hole decay length in the barrier is only 1.24 nm. The change of Luttinger parameters and \(\kappa\) across the interfaces is left out.

### Finite density and field

The spin elements \(\langle3/2|J_x^2|-1/2\rangle=\sqrt3/2\), \(\langle3/2|J_y^2|-1/2\rangle=-\sqrt3/2\) and \(\langle3/2|\{J_x,J_y\}|-1/2\rangle=-i\sqrt3/2\) give the quadratic coupling

\[
R=-\sqrt3\frac{\hbar^2}{2m_0}
\left[\frac{\gamma_2+\gamma_3}{2}k_-^2+
\frac{\gamma_2-\gamma_3}{2}k_+^2\right].
\]

It connects \(h_1\) to \(l_1\), which has the same envelope. In Landau state \(N\),

\[
\begin{aligned}
\langle k_-^2k_+^2\rangle&=\left(\frac{2eB}{\hbar}\right)^2(N+1)(N+2),\\
\langle k_+^2k_-^2\rangle&=\left(\frac{2eB}{\hbar}\right)^2N(N-1).
\end{aligned}
\]

These expectation values exchange roles between \(J_z=+3/2\) and \(-3/2\). Their difference contains \(4N+2\), and the squared coefficients combine as \([(\gamma_2+\gamma_3)^2-(\gamma_2-\gamma_3)^2]/4=\gamma_2\gamma_3\). This coupling therefore changes \(g\) by

\[
\delta g_R=-\frac{24\gamma_2\gamma_3(2N+1)\mu_BB}{E_{l1}-E_{h1}} .
\]

At 1 T, \(\mu_BB=0.0579\) meV and the strained denominator is \(32.02+45.94-7.34=70.62\) meV. The estimate is \(-0.47(2N+1)\), or \(-0.47,-1.41,-2.36\) for \(N=0,1,2\). Diagonalization gives \(g=15.56,14.49,13.37\), which are shifts of \(-0.52,-1.60,-2.71\) from 16.08. The quadratic coupling thus accounts for most of the decrease; the remaining higher-order terms were not separated.

The effect survives at small field if the density is fixed. Then \((2N+1)\mu_BB\) tends to \(\hbar^2k_F^2/2m_0\), not to zero. For \(10^{11}\) cm\(^{-2}\), \(k_F^2\ell^2/2=2.07\) at 1 T, where \(\ell^2=\hbar/eB\). This lies between the values \(N+1/2=1.5\) and 2.5 of the second and third Landau levels. The band-edge \(g\) should therefore not be used unchanged at the Fermi level.

### Split-off band and gate field

The split-off band can be kept by using the orbital-spin states \(Z\uparrow\) and \((X+iY)\downarrow/\sqrt2\). Let \(\Delta_{so}\) be the spin-orbit splitting and \(D=2\Delta_{so}/(3E_0)\). In units of \(E_0\), measured from \(h_1\), their diagonal energies are \(a_n+D/2\) and \(x_n+D\), with

\[
a_n=(\gamma_1+4\gamma_2)n^2+\tfrac32\delta-G_h,\qquad x_n=G_h(n^2-1),
\]

and their coupling has magnitude \(D/\sqrt2\). The heavy hole couples to \(Z\uparrow\) with squared coefficient \(18\gamma_3^2\). Eliminating the other state gives the effective denominator

\[
a_n+\frac D2-\frac{D^2}{2(x_n+D)}
=a_n+\frac{x_n}{2}\frac{D}{x_n+D}.
\]

For \(D\to\infty\), \(18/(a_n+x_n/2)=12/(G_ln^2-G_h+\delta)\), which recovers the four-band result. At finite \(D\) the denominator is smaller by \(x_n^2/[2(x_n+D)]\). For \(n=2\), \(x_2=15\) while \(D\approx132\), so the change is small. With a rough splitting of 290 meV, \(\gamma_h\) becomes 2.648 and \(g\) changes by \(-0.03\).

With the finite barriers above, the change is about \(-0.2\). Both values apply only at the band edge. The quadratic coupling also connects the heavy hole to the split-off band, with twice the squared strength it has to \(l_1\). Keeping that band in the strained hard-wall diagonalization at 1 T gives \(g\) near 15.2, 13.4 and 11.7 for \(N=0,1,2\), well below the four-band values 15.56, 14.49 and 13.37.

A gate field of 0.0113 MV/cm, corresponding to \(10^{11}\) cm\(^{-2}\) at relative permittivity 16, changes \(g\) by \(-0.15\) when applied as a uniform tilt inside hard walls. In the well with finite barriers the same tilt gives about \(-0.36\), and twice the tilt about \(-1.15\). A uniform tilt ignores the holes' own charge, which weakens the field across the well. Including that charge with a fixed density proportional to \(\sin^2(\pi z/L)\) reduces the two finite-barrier shifts to about \(-0.03\) and \(-0.34\), and turns the hard-wall shift into about \(+0.08\). The uniform-tilt values therefore overstate the lowering of \(g\), and for hard walls they give the wrong sign.

### Use for real wells

The parameters lie in the regime of compressively strained Ge wells between SiGe barriers, but they are rough inputs, not a fit to a device. Among the effects sized here for \(10^{11}\) cm\(^{-2}\), finite barriers and finite density are the largest; the gate field gains weight at higher density. The barriers lower \(g\) by 1.6. For \(10^{11}\) cm\(^{-2}\), linear interpolation of the diagonalized 1 T shifts to \(N+\tfrac12=2.07\) gives a lowering of about 2.2 in the four-band model and about 3.7 when the split-off band is kept. These density shifts were calculated with hard walls. A Landau-level calculation at 1 T with the finite barriers included, interpolated in the same way, gives \(g\) near 12.1 in the four-band model and 10.9 with the split-off band, so for these parameters the barrier and density shifts nearly add. For such a well the grid formula for \(\gamma_h\) is the better starting point, followed by a Landau-level calculation at the actual density that includes the split-off band.

At 1 T the band-edge hard-wall \(g\) gives a spin splitting of 0.93 meV, equivalent to 10.8 K. For a single hole, thermal population of the upper spin state is small only well below that temperature. At \(10^{11}\) cm\(^{-2}\) and 1 T about four spin-split Landau levels are filled, so both spin ladders are occupied even at zero temperature. The spacing to \(h_2\) corresponds to 256 K for hard walls and about 191 K with the finite barriers, so a one-subband description is unsuitable at room temperature. Disorder broadening and hole-hole interactions are also absent. The numerical output below lists the main values. It leaves out the Landau levels with the split-off band and most of the finite-barrier results.

## Computed values

```
Luttinger g1, g2, g3 (rough Ge): 13.4, 4.2, 5.7
kappa, q (rough Ge): 3.4, 0.07
G_h = g1-2g2, G_l = g1+2g2: 5.00, 21.80
well width: 16.0 nm
in-plane compression: 0.60 %
deformation potential, c12/c11: 2.2 eV, 0.37
strain splitting: 45.94 meV
unit energy E0: 1.4689 meV;  delta = 31.273
E_h1, E_h2: 7.34, 29.38 meV
E_l1, E_l2 without strain: 32.02, 128.09 meV
E_l2 with strain: 174.02 meV
|<l2|kz|h1>|: 0.1667 1/nm
c = nu^2 without, with strain: 0.2294, -1.2052
g without orbital correction: 21.345
gamma_h without, with strain: 3.5859, 2.6320
n=2 share of gamma_h without strain: 95.3 %
n=2 share of gamma_h with strain: 94.1 %
grid gamma_h without, with strain: 3.5859, 2.6320
g formula without, with strain: 14.173, 16.081
g diagonalized without, with strain: 14.173, 16.082  (B = 0.001 T)
m0/m formula without, with strain: 14.014, 14.968
m0/m diagonalized without, with strain: 14.013, 14.968
in-plane mass without, with strain: 0.0714, 0.0668 m0
control g3 = 0, strained: g = 21.345
control reversed commutator, strained: g = 26.608
strained, width 8 nm: gamma_h = 3.286, g = 14.773
strained, width 12 nm: gamma_h = 2.976, g = 15.392
strained, width 16 nm: gamma_h = 2.632, g = 16.081
strained, width 24 nm: gamma_h = 1.985, g = 17.375
Neglected effects, each alone, strained 16 nm well:
barrier 130 meV: E_h1 = 5.54 meV, decay length 1.24 nm
  gamma_h = 3.434, change of g = -1.604
split-off band at 290 meV: gamma_h = 2.648, change of g = -0.032
gate field for 1.0e+11 cm^-2: 0.0113 MV/cm
  gamma_h = 2.706, change of g = -0.148
Landau index 0 at 1 T: g = 15.559
Landau index 1 at 1 T: g = 14.485
Landau index 2 at 1 T: g = 13.371
k_F^2 l^2/2 at 1 T (compare index + 1/2): 2.07
spin splitting at 1 T from g formula: 0.931 meV = 10.80 K
(E_h2 - E_h1)/k_B: 256 K
```
